# Exponential growth of silicon surface temperature under steady laser heating: verification in Python

```python
# Result under test: steady laser heating of silicon with k(T) = A/(T - TK)
# obeys T - TK = (T0 - TK)*exp(P/P_STAR) at the centre of a Gaussian beam,
# with P_STAR = 2*sqrt(pi)*A*W.
# A: conductivity coefficient (W/cm); TK: 99 K; T0: distant temperature (K);
# P: absorbed power (W); W: radius where intensity is 1/e of its peak (cm).
# The reference solves the nonlinear heat equation directly for T.
import numpy as np
from scipy.constants import Stefan_Boltzmann
from scipy.integrate import quad, trapezoid
from scipy.sparse import diags
from scipy.sparse.linalg import spsolve
from scipy.special import erfcx

A, TK, T0, W, POWER = 300.0, 99.0, 600.0, 50e-4, 5.0
T_MELT = 1690.0            # rough melting temperature, K
THICKNESS = 500e-4         # wafer thickness, cm
ABS_DEPTH = 0.5e-4         # rough optical absorption depth, cm
EMISSIVITY = 0.7           # rough value
HEAT_CAPACITY = 2.3        # rough volumetric value, J/(cm3 K)
DWELL = 0.1                # s
FIT_ERROR = 0.05           # assumed relative error of A
P_STAR = 2*np.sqrt(np.pi)*A*W


def silicon_k(temperature):
    return A/(temperature - TK)


def constant_k(temperature):
    return np.full_like(temperature, A/(T0 - TK))


def temperature_from_exponent(exponent):
    return TK + (T0 - TK)*np.exp(exponent)


def stretched_grid(length, n):
    x = W*np.sinh(np.linspace(0, np.arcsinh(length/W), 2*n + 1))
    return x[::2], x[1::2]


def solve_heat(power, r_max, z_max, n, conductivity):
    """Finite volumes; insulated top outside the beam, outer faces at T0."""
    r, r_face = stretched_grid(r_max, n)
    z, z_face = stretched_grid(z_max, n)
    r_edge = np.concatenate(([0.0], r_face))
    height = np.diff(np.concatenate(([0.0], z_face)))
    area = np.pi*np.diff(r_edge**2)
    shape_r = 2*np.pi*(r_face/np.diff(r))[:, None]*height[None, :]
    shape_z = area[:, None]/np.diff(z)[None, :]
    source = np.zeros((n, n))
    source[:, 0] = -power*np.diff(np.exp(-(r_edge/W)**2))
    temp = np.full((n + 1, n + 1), T0)
    for _ in range(60):
        inner = temp[:-1, :-1]
        g_r = shape_r*conductivity((inner + temp[1:, :-1])/2)
        g_z = shape_z*conductivity((inner + temp[:-1, 1:])/2)
        diagonal = g_r + g_z
        diagonal[1:, :] += g_r[:-1, :]
        diagonal[:, 1:] += g_z[:, :-1]
        link_r = -g_r[:-1, :].ravel()
        link_z = -g_z
        link_z[:, -1] = 0.0
        link_z = link_z.ravel()[:-1]
        matrix = diags([diagonal.ravel(), link_r, link_r, link_z, link_z],
                       [0, n, -n, 1, -1], format="csc")
        rise = spsolve(matrix, source.ravel(), permc_spec="MMD_AT_PLUS_A")
        new = np.full_like(temp, T0)
        new[:-1, :-1] += rise.reshape(n, n)
        change = np.max(np.abs(new - temp))
        temp = new
        if change < 1e-4:
            return r, z, temp
    raise AssertionError("heat solver did not converge")


def extrapolated(power, r_max, z_max, conductivity):
    """Remove the leading second-order mesh error using two meshes."""
    r, z, coarse = solve_heat(power, r_max, z_max, 40, conductivity)
    fine = solve_heat(power, r_max, z_max, 80, conductivity)[2][::2, ::2]
    return r, z, (4*fine - coarse)/3, coarse[0, 0], fine[0, 0]


# The transform: numerical area under k(T) against the logarithm.
exponent = POWER/P_STAR
t_centre = temperature_from_exponent(exponent)
k_area = quad(silicon_k, T0, t_centre)[0]
assert abs(k_area/(POWER/(2*np.sqrt(np.pi)*W)) - 1) < 1e-9
assert t_centre < T_MELT

# Exponential growth against the direct nonlinear solution.
FAR = 2000*W
centre = {}
for p in (2.0, 4.0, 5.0, 6.0):
    result = extrapolated(p, FAR, FAR, silicon_k)
    centre[p] = result[2][0, 0]
    found = np.log((centre[p] - TK)/(T0 - TK))
    assert abs(found/(p/P_STAR) - 1) < 0.005, (p, found, p/P_STAR)
    if p == POWER:
        z_nodes, t_axis = result[1], result[2][0, :]
        t_coarse, t_fine = result[3], result[4]
factor_low = (centre[4.0] - TK)/(centre[2.0] - TK)
factor_high = (centre[6.0] - TK)/(centre[4.0] - TK)
assert abs(factor_high/factor_low - 1) < 0.005
slope = (t_centre - TK)/P_STAR
slope_direct = (centre[6.0] - centre[4.0])/2
assert abs(slope_direct/slope - 1) < 0.02  # finite power step costs 0.6%

# Depth profile on the beam axis.
near = z_nodes < 5*W
axis_exponent = np.log((t_axis[near] - TK)/(T0 - TK))
axis_error = np.max(np.abs(axis_exponent/exponent - erfcx(z_nodes[near]/W)))
assert axis_error < 0.005
t_depth = temperature_from_exponent(exponent*erfcx(1.0))

# Control: constant conductivity gives a linear rise.
t_linear = T0 + (T0 - TK)*exponent
linear_direct = extrapolated(POWER, FAR, FAR, constant_k)[2][0, 0]
assert abs((linear_direct - T0)/(t_linear - T0) - 1) < 0.005

# Finite wafer: alternating image sum, last two partial sums averaged.
n_image = np.arange(1, 2002)
terms = (-1.0)**n_image*erfcx(2*n_image*THICKNESS/W)
partial = np.cumsum(terms)
wafer_factor = 1 + partial[-1] + partial[-2]
t_wafer = temperature_from_exponent(exponent*wafer_factor)
r_wafer, _, wafer_map, _, _ = extrapolated(
    POWER, 100*W, THICKNESS, silicon_k)
wafer_exponent = np.log((wafer_map[0, 0] - TK)/(T0 - TK))
assert abs(wafer_exponent/(exponent*wafer_factor) - 1) < 0.005

# Absorption spread over depth; x is depth in absorption lengths.
depth_factor = quad(lambda x: np.exp(-x)*erfcx(x*ABS_DEPTH/W), 0, 50)[0]
t_absorption = temperature_from_exponent(exponent*depth_factor)

# Radiation bound from the computed surface profile of the wafer.
sigma_cm = Stefan_Boltzmann*1e-4
radiated = EMISSIVITY*sigma_cm*(wafer_map[:, 0]**4 - T0**4)
radiation_loss = trapezoid(radiated, r_wafer)/A
t_radiation = temperature_from_exponent(exponent - radiation_loss)
peak_intensity = POWER/(np.pi*W**2)

# Finite dwell: time integral of instantaneous Gaussian surface sources.
diffusivity = silicon_k(t_centre)/HEAT_CAPACITY
dwell_factor = 2/np.pi*np.arctan(np.sqrt(4*diffusivity*DWELL)/W)
pulse_integral = quad(lambda t: 1/(W**2 + 4*diffusivity*t), 0, DWELL,
                      weight="alg", wvar=(-0.5, 0), limit=200)[0]
pulse_rise = pulse_integral*POWER*np.sqrt(diffusivity)/np.pi**1.5
steady_rise = POWER/(2*np.sqrt(np.pi)*W)
assert abs(pulse_rise/steady_rise - dwell_factor) < 1e-6
t_dwell = temperature_from_exponent(exponent*dwell_factor)
t_high_a = temperature_from_exponent(exponent/(1 + FIT_ERROR))
t_low_a = temperature_from_exponent(exponent/(1 - FIT_ERROR))
p_melt = P_STAR*np.log((T_MELT - TK)/(T0 - TK))

print(f"Conductivity coefficient A: {A:.0f} W/cm")
print(f"Conductivity offset: {TK:.0f} K")
print(f"Distant temperature: {T0:.0f} K")
print(f"Beam 1/e radius: {W*1e4:.0f} um")
print(f"Absorbed power: {POWER:.1f} W")
print(f"Peak absorbed intensity: {peak_intensity:.0f} W/cm2")
print(f"Power scale: {P_STAR:.3f} W")
print(f"Exponent at centre: {exponent:.4f} (no unit)")
print(f"Growth factor exp(exponent): {np.exp(exponent):.4f} (no unit)")
print(f"Centre temperature, formula: {t_centre:.1f} K")
print(f"Centre temperature, coarse mesh: {t_coarse:.1f} K")
print(f"Centre temperature, fine mesh: {t_fine:.1f} K")
print(f"Mesh shift, fine minus coarse: {t_fine-t_coarse:.2f} K")
print(f"Centre temperature, extrapolated: {centre[POWER]:.1f} K")
for p in (2.0, 4.0, 6.0):
    formula = temperature_from_exponent(p/P_STAR)
    print(f"At {p:.0f} W: formula {formula:.1f} K, direct {centre[p]:.1f} K")
print(f"Growth factor, 2 to 4 W, direct: {factor_low:.4f} (no unit)")
print(f"Growth factor, 4 to 6 W, direct: {factor_high:.4f} (no unit)")
print(f"Growth factor per 2 W, formula: {np.exp(2/P_STAR):.4f} (no unit)")
print(f"Sensitivity at 5 W, formula: {slope:.1f} K/W")
print(f"Sensitivity from 4 and 6 W, direct: {slope_direct:.1f} K/W")
print(f"erfcx(1): {erfcx(1.0):.4f} (no unit)")
print(f"Temperature on axis at depth w: {t_depth:.1f} K")
print(f"Largest axis-profile error: {axis_error:.5f} of central exponent")
print(f"Constant-k temperature, formula: {t_linear:.1f} K")
print(f"Constant-k temperature, direct: {linear_direct:.1f} K")
print(f"Rough melting temperature: {T_MELT:.0f} K")
print(f"Absorbed power to reach melting: {p_melt:.2f} W")
print(f"Wafer thickness: {THICKNESS*1e4:.0f} um")
print(f"Wafer exponent factor: {wafer_factor:.4f} (no unit)")
print(f"Wafer centre temperature, images: {t_wafer:.1f} K")
print(f"Wafer centre temperature, direct: {wafer_map[0, 0]:.1f} K")
print(f"Shift from finite thickness: {t_wafer-t_centre:.1f} K")
print(f"Absorption depth: {ABS_DEPTH*1e4:.1f} um")
print(f"Absorption exponent factor: {depth_factor:.4f} (no unit)")
print(f"Shift from absorption depth: {t_absorption-t_centre:.1f} K")
print(f"Emissivity: {EMISSIVITY:.1f} (no unit)")
print(f"Net radiated flux at wafer centre: {radiated[0]:.1f} W/cm2")
print(f"Radiation loss of exponent, bound: {radiation_loss:.6f} (no unit)")
print(f"Shift from radiation, bound: {t_radiation-t_centre:.2f} K")
print(f"Volumetric heat capacity: {HEAT_CAPACITY:.1f} J/(cm3 K)")
print(f"Diffusivity at centre: {diffusivity:.4f} cm2/s")
print(f"Dwell time: {DWELL*1e3:.0f} ms")
print(f"Dwell exponent factor: {dwell_factor:.4f} (no unit)")
print(f"Shift from finite dwell, thick sample: {t_dwell-t_centre:.1f} K")
print(f"Assumed error of A: {FIT_ERROR*100:.0f} %")
print(f"Shift if A is higher by this error: {t_high_a-t_centre:.1f} K")
print(f"Shift if A is lower by this error: {t_low_a-t_centre:.1f} K")
print("every check passed")
```

It prints:

```
Conductivity coefficient A: 300 W/cm
Conductivity offset: 99 K
Distant temperature: 600 K
Beam 1/e radius: 50 um
Absorbed power: 5.0 W
Peak absorbed intensity: 63662 W/cm2
Power scale: 5.317 W
Exponent at centre: 0.9403 (no unit)
Growth factor exp(exponent): 2.5608 (no unit)
Centre temperature, formula: 1382.0 K
Centre temperature, coarse mesh: 1367.6 K
Centre temperature, fine mesh: 1378.0 K
Mesh shift, fine minus coarse: 10.31 K
Centre temperature, extrapolated: 1381.4 K
At 2 W: formula 828.8 K, direct 828.6 K
At 4 W: formula 1162.0 K, direct 1161.6 K
At 6 W: formula 1647.4 K, direct 1646.6 K
Growth factor, 2 to 4 W, direct: 1.4564 (no unit)
Growth factor, 4 to 6 W, direct: 1.4564 (no unit)
Growth factor per 2 W, formula: 1.4566 (no unit)
Sensitivity at 5 W, formula: 241.3 K/W
Sensitivity from 4 and 6 W, direct: 242.5 K/W
erfcx(1): 0.4276 (no unit)
Temperature on axis at depth w: 847.9 K
Largest axis-profile error: 0.00047 of central exponent
Constant-k temperature, formula: 1071.1 K
Constant-k temperature, direct: 1070.9 K
Rough melting temperature: 1690 K
Absorbed power to reach melting: 6.14 W
Wafer thickness: 500 um
Wafer exponent factor: 0.9610 (no unit)
Wafer centre temperature, images: 1335.7 K
Wafer centre temperature, direct: 1335.7 K
Shift from finite thickness: -46.2 K
Absorption depth: 0.5 um
Absorption exponent factor: 0.9889 (no unit)
Shift from absorption depth: -13.3 K
Emissivity: 0.7 (no unit)
Net radiated flux at wafer centre: 12.1 W/cm2
Radiation loss of exponent, bound: 0.000183 (no unit)
Shift from radiation, bound: -0.24 K
Volumetric heat capacity: 2.3 J/(cm3 K)
Diffusivity at centre: 0.1017 cm2/s
Dwell time: 100 ms
Dwell exponent factor: 0.9842 (no unit)
Shift from finite dwell, thick sample: -18.9 K
Assumed error of A: 5 %
Shift if A is higher by this error: -56.2 K
Shift if A is lower by this error: 65.1 K
every check passed
```
